**Blanchard recurrence for off-diagonal hydrogenic radial integrals and its Kramers limit**

For two bound states in the same potential −Z/r (Hartree atomic units, u = rR, ⟨g⟩ = ∫u₁ g u₂ dr, κ = Z/n), the result is a²/(k+1)⟨r^(k+1)⟩ + 2k[ab/(k²−1) − σ]⟨r^(k−1)⟩ + 4Z(2k−1)⟨r^(k−2)⟩ + D⟨r^(k−3)⟩ = 0 for real k > −L, k ≠ ±1, with D = [(k−1)² − (L+1)²][(k−1)² − d²]/(k−1). Here a = κ₂² − κ₁², b = l₂(l₂+1) − l₁(l₁+1), σ = κ₁² + κ₂², L = l₁ + l₂, d = l₂ − l₁, and c₁, c₂ are the coefficients of r^(l+1) in u at the origin. The program asserts symbolically the third-order equation for u₁u₂, the total-derivative identity that yields the four coefficients, and their reduction to −4 times the Kramers coefficients in the diagonal case. With moments from Gamma-function sums, themselves compared with quadrature, it asserts the recurrence in 1880 cases (n ≤ 4, Z = 1 and 3), the Kramers relation, the contact term 2(2l₁+1)(2l₂+1)c₁c₂ at k = −L, the logarithmic relations at k = ±1, the length–acceleration identity and the Pasternack–Sternheimer rule. For 3p paired with a state of l₂ = 1 + ε, the residual left by dropping the a and b terms at k = 3 falls by a factor 100.02 when ε falls tenfold; this residual is dimensionless. For hydrogen 2p–3d, two quadrature seeds give ⟨r⁻²⟩, ⟨r⟩ = 4.74799161 bohr, ⟨r³⟩, ⟨r⁴⟩ and ⟨r⁵⟩ in agreement with direct quadrature. The standard electric-dipole rate formula, taken as an input with its angular factor 2/5 asserted by an explicit sum, gives A(3d→2p) = 6.469×10⁷ s⁻¹ and a lifetime of 15.46 ns for infinite nuclear mass, and 15.47 ns with the reduced mass.

## Check in Python

```python
# Blanchard recurrence for hydrogenic radial integrals (Hartree atomic units).
# u_i = r R_i, u_i'' = Q_i u_i, Q_i = l_i(l_i+1)/r^2 - 2Z/r + kap_i^2, kap_i = Z/n_i,
# u_i -> c_i r^(l_i+1) at the origin, <g> = int u1 g u2 dr,
# a = kap2^2-kap1^2, b = l2(l2+1)-l1(l1+1), sigma = kap1^2+kap2^2, L = l1+l2, d = l2-l1.
# Claim, for real k > -L, k != +-1:
#  a^2/(k+1)<r^(k+1)> + 2k[ab/(k^2-1)-sigma]<r^(k-1)> + 4Z(2k-1)<r^(k-2)> + D<r^(k-3)> = 0,
#  D = [(k-1)^2-(L+1)^2][(k-1)^2-d^2]/(k-1).
# At k = -L the last term is replaced by 2(2l1+1)(2l2+1)c1c2; at k = +-1 logarithms appear.
# Diagonal case (Kramers, s > -2l-1):
#  (s+1)Z^2/n^2<r^s> - (2s+1)Z<r^(s-1)> + (s/4)[(2l+1)^2-s^2]<r^(s-2)> = 0.
import sympy as sp
import mpmath as mp
from sympy.physics.hydrogen import R_nl
from sympy.physics.wigner import gaunt
from scipy import constants as sc

mp.mp.dps = 30
TOL = mp.mpf(10)**(-22)


def coeffs(k, l1, l2, kap1, kap2, Z):
    a = kap2**2 - kap1**2
    b = l2*(l2+1) - l1*(l1+1)
    sigma = kap1**2 + kap2**2
    return (a**2/(k+1), 2*k*(a*b/(k**2-1) - sigma), 4*Z*(2*k-1),
            ((k-1)**2-(l1+l2+1)**2)*((k-1)**2-(l2-l1)**2)/(k-1))


# ---------- symbolic tests ----------
r, u1, p1, u2, p2, F, k, s = sp.symbols('r u1 p1 u2 p2 F k s')
l1, l2, K1, K2, Zs = sp.symbols('l1 l2 K1 K2 Z')
q1, q2, dq1, dq2 = sp.symbols('q1 q2 dq1 dq2')
P, W, S = u1*u2, u1*p2 - p1*u2, p1*p2


def d_generic(e):  # d/dr for arbitrary Q1, Q2
    return sp.expand(p1*e.diff(u1) + q1*u1*e.diff(p1) + p2*e.diff(u2)
                     + q2*u2*e.diff(p2) + dq1*e.diff(q1) + dq2*e.diff(q2))


P1 = d_generic(P); P2 = d_generic(P1); P3 = d_generic(P2)
assert sp.expand(d_generic(W) - (q2-q1)*P) == 0
assert sp.expand(P2 - (q1+q2)*P - 2*S) == 0
assert sp.expand(d_generic(S) - ((q1+q2)*P1 - (q2-q1)*W)/2) == 0
assert sp.expand(P3 - 2*(q1+q2)*P1 - (dq1+dq2)*P + (q2-q1)*W) == 0

Q1 = l1*(l1+1)/r**2 - 2*Zs/r + K1**2
Q2 = l2*(l2+1)/r**2 - 2*Zs/r + K2**2


def d_coulomb(e):  # d/dr with Coulomb Q and F = r^k
    return sp.expand(e.diff(r) + k*F/r*e.diff(F) + p1*e.diff(u1) + Q1*u1*e.diff(p1)
                     + p2*e.diff(u2) + Q2*u2*e.diff(p2))


f = (k**2-1)*F  # denominators cleared
G = (K2**2-K1**2)*(k-1)*r*F + (l2*(l2+1)-l1*(l1+1))*(k+1)*F/r
assert sp.expand(d_coulomb(G) - f*(Q2-Q1)) == 0
f1 = d_coulomb(f); f2 = d_coulomb(f1)
Pc1 = d_coulomb(P); Pc2 = d_coulomb(Pc1)
B = f*Pc2 - f1*Pc1 + f2*P - 2*(Q1+Q2)*f*P + G*W
cleared = [sp.cancel(sp.together((k**2-1)*c)) for c in coeffs(k, l1, l2, K1, K2, Zs)]
target = P*F*(cleared[0]*r + cleared[1]/r + cleared[2]/r**2 + cleared[3]/r**3)
assert sp.expand(d_coulomb(B) - target) == 0
diag = coeffs(s+1, l1, l1, K1, K1, Zs)
kram = (0, (s+1)*K1**2, -(2*s+1)*Zs, s*((2*l1+1)**2 - s**2)/4)
assert all(sp.cancel(sp.together(x + 4*y)) == 0 for x, y in zip(diag, kram))


# ---------- states and moments from the definition ----------
class State:
    def __init__(self, nr, l, Z):
        self.l, self.Z, self.nr = mp.mpf(l), mp.mpf(Z), nr
        self.n = nr + self.l + 1
        self.kap = self.Z/self.n
        self.poly = [mp.rf(-nr, j)/mp.rf(2*self.l+2, j)/mp.factorial(j)*(2*self.kap)**j
                     for j in range(nr+1)]
        self.c = mp.mpf(1)
        self.c = 1/mp.sqrt(moment(self, self, 0))

    def u(self, x):
        return self.c*x**(self.l+1)*mp.exp(-self.kap*x)*mp.polyval(self.poly[::-1], x)


def moment(A, C, p, log=False):  # <r^p> or <r^p ln r> as a sum of Gamma integrals
    beta, z0 = A.kap + C.kap, A.l + C.l + 3 + p
    assert z0 > 0
    g, table = mp.gamma(z0)/beta**z0, []
    for j in range(A.nr + C.nr + 1):
        table.append(g*(mp.digamma(z0+j) - mp.log(beta)) if log else g)
        g *= (z0+j)/beta
    return A.c*C.c*sum(x*y*table[i+j] for i, x in enumerate(A.poly)
                       for j, y in enumerate(C.poly))


def quad(A, C, g):
    return mp.quad(lambda x: A.u(x)*C.u(x)*g(x), [0, 2, 10, 30, 80, 200])


def co(kk, A, C):
    return coeffs(mp.mpf(kk), A.l, C.l, A.kap, C.kap, A.Z)


def terms(kk, A, C):
    return [c*moment(A, C, kk+j) for c, j in zip(co(kk, A, C), (1, -1, -2, -3))]


def vanishes(t):
    return abs(sum(t)) < TOL*(1 + sum(abs(x) for x in t))


for (n, l, Z) in [(3, 0, 1), (4, 1, 3), (3, 2, 1), (2, 1, 1)]:
    A = State(n-l-1, l, Z)
    for x in (sp.Rational(7, 10), sp.Rational(31, 10)):
        assert abs(A.u(mp.mpf(x.p)/x.q) - mp.mpf(str(sp.N(x*R_nl(n, l, x, Z), 25)))) < 1e-20
for A in (State(2, 0, 1), State(2, mp.mpf('1.37'), 2)):
    x = mp.mpf('1.3')
    assert abs(mp.diff(A.u, x, 2) - (A.l*(A.l+1)/x**2 - 2*A.Z/x + A.kap**2)*A.u(x)) < 1e-15
A, C = State(2, 0, 1), State(1, 2, 1)
assert abs(moment(A, C, mp.mpf('1.5')) - quad(A, C, lambda x: x**mp.mpf('1.5'))) < 1e-16
assert abs(moment(A, C, -2, True) - quad(A, C, lambda x: mp.log(x)/x**2)) < 1e-16

count = 0
for Z in (1, 3):
    states = [State(n-l-1, l, Z) for n in range(1, 5) for l in range(n)]
    for A in states:
        for sv in list(range(-2*int(A.l), 6)) + [-2*A.l - mp.mpf('0.6')]:
            assert vanishes([(sv+1)*A.kap**2*moment(A, A, sv), -(2*sv+1)*A.Z*moment(A, A, sv-1),
                             mp.mpf(sv)/4*((2*A.l+1)**2 - sv**2)*moment(A, A, sv-2)])
        for C in states:
            L, d = int(A.l + C.l), int(C.l - A.l)
            a, b = C.kap**2 - A.kap**2, C.l*(C.l+1) - A.l*(A.l+1)
            sig = A.kap**2 + C.kap**2
            M = lambda p, lg=False: moment(A, C, p, lg)
            ks = [kk for kk in range(-L+1, 7) if abs(kk) != 1]
            for kk in ks + [-L + mp.mpf('0.3'), mp.mpf('1.001'), mp.mpf('2.5')]:
                assert vanishes(terms(kk, A, C)); count += 1
            edge = 2*(2*A.l+1)*(2*C.l+1)*A.c*C.c
            if L != 1:
                cc = co(-L, A, C)
                assert cc[3] == 0
                assert vanishes([cc[0]*M(-L+1), cc[1]*M(-L-1), cc[2]*M(-L-2), edge])
            assert vanishes([a*M(0), b*M(-2)])
            dlog = a*M(0, True) + b*M(-2, True)
            assert vanishes([a*a/2*M(2), (a*b/2 - 2*sig)*M(0), 4*Z*M(-1), b*dlog])
            if L >= 1:
                last = edge if L == 1 else mp.mpf((4-(L+1)**2)*(4-d*d))/(-2)*M(-4)
                assert vanishes([a*dlog, (2*sig - a*b/2)*M(-2), -12*Z*M(-3), last])
            if abs(d) == 1:
                assert vanishes([(a/2)**2*M(1), -Z*M(-2)])
                if A.n != C.n:
                    assert vanishes([M(1), 4*Z*M(0)/(a*b)])
            if A.n == C.n and d != 0:
                assert all(abs(M(-p)) < TOL for p in range(2, abs(d)+2))
                assert abs(M(-abs(d)-2)) > 1e-7
            if d == 0 and A.n != C.n:
                assert vanishes([a*a*M(2), 8*Z*M(-1)])
print("Blanchard cases tested (n<=4, Z=1,3):", count)

# continuous diagonal limit with non-integer l
A, resid = State(1, 1, 1), []
for eps in (mp.mpf('0.01'), mp.mpf('0.001')):
    C = State(1, 1+eps, 1)
    assert vanishes(terms(3, A, C))
    cs = A.l*(A.l+1) + C.l*(C.l+1)
    resid.append(-6*(A.kap**2 + C.kap**2)*moment(A, C, 2) + 20*moment(A, C, 1)
                 + (6 - 4*cs)*moment(A, C, 0))
    print("3p, l2=1+%s, k=3: residual without a,b terms = %s" % (eps, mp.nstr(resid[-1], 6)))
assert 95 < resid[0]/resid[1] < 105  # order eps^2, so the ratio is close to 100
print("ratio of residuals =", mp.nstr(resid[0]/resid[1], 5))

# ---------- worked example: hydrogen 2p (1) and 3d (2) ----------
ns = lambda x: mp.nstr(x, 9)
A, C = State(0, 1, 1), State(0, 2, 1)
a, b = C.kap**2 - A.kap**2, C.l*(C.l+1) - A.l*(A.l+1)
omega = -a/2
print("H 2p-3d: Z=1, L=3, d=1")
print("a =", ns(a), "bohr^-2; b =", ns(b), "; sigma =", ns(A.kap**2 + C.kap**2), "bohr^-2")
print("c1 =", ns(A.c), "bohr^-5/2; c2 =", ns(C.c), "bohr^-7/2")
M = {0: quad(A, C, lambda x: 1), 2: quad(A, C, lambda x: x**2)}
print("seed <1> =", ns(M[0]), "; seed <r^2> =", ns(M[2]), "bohr^2")
M[-2] = -a*M[0]/b
for kk in (0, 2, 3, 4):
    cc = co(kk, A, C)
    rest = [c*M[kk+j] if c != 0 else mp.mpf(0) for c, j in zip(cc[1:], (-1, -2, -3))]
    M[kk+1] = -sum(rest)/cc[0]
    print("k=%d coefficients (a.u.):" % kk, ", ".join(ns(c) for c in cc))
    print("k=%d lower three terms (a.u.):" % kk, ", ".join(ns(t) for t in rest))
for p in (-2, 1, 3, 4, 5):
    direct = quad(A, C, lambda x: x**p)
    assert abs(M[p]/direct - 1) < 1e-16
    print("<r^%d>: recurrence %s, quadrature %s bohr^%d" % (p, ns(M[p]), ns(direct), p))
cc = co(-3, A, C)
et = [cc[0]*quad(A, C, lambda x: x**-2), cc[1]*quad(A, C, lambda x: x**-4),
      cc[2]*quad(A, C, lambda x: x**-5)]
edge = 30*A.c*C.c
assert abs(sum(et) + edge) < 1e-16
print("k=-3 three terms (bohr^-6):", ", ".join(ns(t) for t in et))
print("k=-3 their sum =", ns(sum(et)), "; boundary term =", ns(edge), "bohr^-6")

for m in range(-2, 3):
    ang = sum(4*sp.pi/3*gaunt(1, 1, 2, -mf, qq, m)**2 for mf in (-1, 0, 1) for qq in (-1, 0, 1))
    assert abs(float(ang) - 2/5) < 1e-13
ang = float(ang)
t_au = sc.physical_constants['atomic unit of time'][0]
Eh_eV = sc.physical_constants['Hartree energy in eV'][0]
rate_au = 4/3*sc.alpha**3*float(omega)**3*ang*float(M[1])**2
mu = 1/(1 + sc.m_e/sc.m_p)
print("omega = %.8f hartree = %.5f eV" % (float(omega), float(omega)*Eh_eV))
print("angular factor = %.6f; alpha = %.9e; time unit = %.6e s" % (ang, sc.alpha, t_au))
print("A(3d->2p) = %.6e a.u. = %.5e s^-1" % (rate_au, rate_au/t_au))
print("E1 lifetime of 3d = %.4f ns" % (t_au/rate_au*1e9))
print("mu/m_e = %.7f; A = %.5e s^-1; lifetime = %.4f ns"
      % (mu, mu*rate_au/t_au, t_au/rate_au/mu*1e9))

# Kramers ladder for 3d from the normalisation alone
D = {0: mp.mpf(1)}
D[-1] = C.kap**2*D[0]/C.Z
for sv in (1, 2):
    D[sv] = ((2*sv+1)*C.Z*D[sv-1] - mp.mpf(sv)/4*((2*C.l+1)**2 - sv**2)*D[sv-2])/((sv+1)*C.kap**2)
for p in (-1, 1, 2):
    direct = mp.quad(lambda x: C.u(x)**2*x**p, [0, 2, 10, 30, 80, 200])
    assert abs(D[p]/direct - 1) < 1e-16
    print("3d <r^%d>: Kramers %s, quadrature %s bohr^%d" % (p, ns(D[p]), ns(direct), p))
print("verified")
```

Output:

```
Blanchard cases tested (n<=4, Z=1,3): 1880
3p, l2=1+0.01, k=3: residual without a,b terms = -0.00406188
3p, l2=1+0.001, k=3: residual without a,b terms = -4.06121e-5
ratio of residuals = 100.02
H 2p-3d: Z=1, L=3, d=1
a = -0.138888889 bohr^-2; b = 4.0 ; sigma = 0.361111111 bohr^-2
c1 = 0.204124145 bohr^-5/2; c2 = 0.00901600918 bohr^-7/2
seed <1> = 0.659443279 ; seed <r^2> = 39.8831295 bohr^2
k=0 coefficients (a.u.): 0.0192901235, 0.0, -4.0, 0.0
k=0 lower three terms (a.u.): 0.0, -0.0915893444, 0.0
k=2 coefficients (a.u.): 0.00643004115, -2.18518519, 12.0, 0.0
k=2 lower three terms (a.u.): -10.3752409, 7.91331935, 0.0
k=3 coefficients (a.u.): 0.00482253086, -2.58333333, 20.0, -18.0
k=3 lower three terms (a.u.): -103.031418, 94.9598322, -11.869979
k=4 coefficients (a.u.): 0.00385802469, -3.18518519, 28.0, -18.6666667
k=4 lower three terms (a.u.): -1219.53747, 1116.72763, -88.6291767
<r^-2>: recurrence 0.0228973361, quadrature 0.0228973361 bohr^-2
<r^1>: recurrence 4.74799161, quadrature 4.74799161 bohr^1
<r^3>: recurrence 382.878044, quadrature 382.878044 bohr^3
<r^4>: recurrence 4135.08287, quadrature 4135.08287 bohr^4
<r^5>: recurrence 49620.9944, quadrature 49620.9944 bohr^5
k=-3 three terms (bohr^-6): -0.00022084622, 0.00684623282, -0.0618369416
k=-3 their sum = -0.055211555 ; boundary term = 0.055211555 bohr^-6
omega = 0.06944444 hartree = 1.88968 eV
angular factor = 0.400000; alpha = 7.297352564e-03; time unit = 2.418884e-17 s
A(3d->2p) = 1.564686e-09 a.u. = 6.46863e+07 s^-1
E1 lifetime of 3d = 15.4592 ns
mu/m_e = 0.9994557; A = 6.46510e+07 s^-1; lifetime = 15.4677 ns
3d <r^-1>: Kramers 0.111111111, quadrature 0.111111111 bohr^-1
3d <r^1>: Kramers 10.5, quadrature 10.5 bohr^1
3d <r^2>: Kramers 126.0, quadrature 126.0 bohr^2
verified
```
